# Second-order Z-expansion coefficient of 1s²2s: where do the pair weights come from, and what is left over?

**Question.** I expand the nonrelativistic energy of a Li-like ion in powers of $1/Z$, with $E=Z^2(E_0+E_1/Z+E_2/Z^2+\dots)$. I am told that $E_2$ of the $1s^22s\,{}^2S$ ground state is a weighted sum of two-electron coefficients plus three-electron terms. Why are the weights $1$, $\tfrac12$ and $\tfrac32$? What are the three-electron terms explicitly, and how large are they? I would like two derivations that don't lean on each other.

---

## Answer

$$\boxed{E_2(1s^22s)=E_2(1s^2\,{}^1S)+\tfrac12E_2(1s2s\,{}^1S)+\tfrac32E_2(1s2s\,{}^3S)+E_2^{(3)}}$$

The remainder $E_2^{(3)}$ needs one-electron functions alone. Route 1 gives it as (4), route 2 as (5).

### Conventions

The nucleus is a fixed point charge. Lengths are in $a_0/Z$ and energies in $Z^2$ hartree, so

$$H=H_0+\frac1Z V,\qquad H_0=\sum_i h_i,\quad h=-\tfrac12\nabla^2-\frac1r,\quad V=\sum_{i<j}v_{ij},\quad v_{ij}=\frac1{r_{ij}} .$$

The coefficients $E_k$ are then numbers in hartree. The labels 1 and 2 on orbitals mean $1s$ and $2s$, with $\varepsilon_1=-\tfrac12$, $\varepsilon_2=-\tfrac18$ and $\Delta=\varepsilon_2-\varepsilon_1=\tfrac38$. Orbitals are real, and

$$(mn|kl)=\iint \frac{\phi_m\phi_n(\mathbf r)\,\phi_k\phi_l(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad U_{mn}(r)=\int\frac{\phi_m\phi_n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .$$

I write $J_{11}=(11|11)$, $J=(11|22)$, $K=(12|12)$, and abbreviate the two-electron coefficients to $E_{11}$, $E_S$, $E_T$ for $1s^2$, $1s2s\,{}^1S$, $1s2s\,{}^3S$.

The configurations $1s^22p$ and $1s2p$ are degenerate with ours under $H_0$, but they have the opposite parity, so $V$ does not couple them.

---

## Route 1: build the first-order function from pair functions

This route solves differential equations and never sums over excited states.

**Two electrons.** Let $|mn\rangle=\phi_m(1)\phi_n(2)$. Define $\chi_{11}$ and $\chi_{12}$ by

$$(h_1+h_2-2\varepsilon_1)\chi_{11}=-(v_{12}-J_{11})|11\rangle,$$
$$(h_1+h_2-\varepsilon_1-\varepsilon_2)\chi_{12}=-v_{12}|12\rangle+J|12\rangle+K|21\rangle, \tag{1}$$

with $\chi_{11}\perp|11\rangle$ and $\chi_{12}\perp|12\rangle,|21\rangle$. Let $\chi_{21}(1,2)=\chi_{12}(2,1)$. Adding or subtracting (1) and its exchanged copy shows that $(\chi_{12}\pm\chi_{21})/\sqrt2$ is the first-order function of the singlet or triplet, with first-order energy $J\pm K$. Hence

$$E_{11}=\langle11|v|\chi_{11}\rangle,\qquad E_{S,T}=\langle12|v|\chi_{12}\rangle\pm\langle12|v|\chi_{21}\rangle,\qquad \langle12|v|\chi_{12}\rangle=\tfrac12(E_S+E_T). \tag{2}$$

**Three electrons.** Take $M_S=+\tfrac12$. The determinant has three spin components, which permutations of the electrons carry into each other. $H$ is free of spin, so one component gives the energy. With electrons 1 and 2 spin up and electron 3 spin down, its normalised spatial part is

$$F_0=\frac{|12;1\rangle-|21;1\rangle}{\sqrt2},\qquad |mn;k\rangle=\phi_m(1)\phi_n(2)\phi_k(3).$$

Try $F_1=X_{12}+X_{13}+X_{23}$, where each term corrects one pair and leaves the third electron alone:

$$\begin{aligned}
X_{12}&=[\chi_{12}(1,2)-\chi_{21}(1,2)]\,\phi_1(3)/\sqrt2,\\
X_{13}&=[\chi_{11}(1,3)\phi_2(2)-\chi_{21}(1,3)\phi_1(2)]/\sqrt2,\\
X_{23}&=[\chi_{21}(2,3)\phi_1(1)-\chi_{11}(2,3)\phi_2(1)]/\sqrt2 .
\end{aligned}$$

Apply $H_0-E_0$. The interaction parts add up to $-VF_0$. The remaining parts are

- from $X_{12}$: $(J-K)F_0$;
- from $X_{13}$: $[J_{11}|12;1\rangle-J|21;1\rangle-K|11;2\rangle]/\sqrt2$;
- from $X_{23}$: $[J|12;1\rangle-J_{11}|21;1\rangle+K|11;2\rangle]/\sqrt2$.

The two $|11;2\rangle$ pieces cancel, and the sum is $(J_{11}+2J-K)F_0=E_1F_0$. So $F_1$ solves $(H_0-E_0)F_1=-(V-E_1)F_0$. It is also orthogonal to $F_0$, which gives $E_2=\langle F_0|V|F_1\rangle$.

**Same-pair terms.** With (2) and the orthogonality of the spectator orbitals,

$$\langle F_0|v_{12}|X_{12}\rangle=E_T,\qquad
\langle F_0|v_{13}|X_{13}\rangle=\langle F_0|v_{23}|X_{23}\rangle=\tfrac12E_{11}+\tfrac14(E_S+E_T).$$

Their sum is $E_{11}+\tfrac12E_S+\tfrac32E_T$. These are the weights.

**Cross terms.** Each $X_{ij}$ is orthogonal to $|12;1\rangle$, $|21;1\rangle$ and $|11;2\rangle$. Since $H_0$ is Hermitian, $\langle F_0|v_{12}|X_{13}\rangle=\langle F_0|v_{13}|X_{12}\rangle$, and likewise for the other pairs. With the antisymmetry in electrons 1 and 2,

$$E_2^{(3)}=4\langle F_0|v_{12}|X_{13}\rangle+2\langle F_0|v_{13}|X_{23}\rangle. \tag{3}$$

In the first term electron 3 is untouched by $v_{12}$, so $\chi$ is needed only after projection on $\phi_1(3)$. In the second, electron 2 is projected on $\phi_1$ or $\phi_2$. Projecting the pair equations gives one-electron equations:

| function | projection | equation | condition |
|---|---|---|---|
| $a$ | $\phi_1$ on $\chi_{11}$ | $(h-\varepsilon_1)a=-(U_{11}-J_{11})\phi_1$ | $a\perp\phi_1$ |
| $b$ | $\phi_2$ on first electron of $\chi_{21}$ | $(h-\varepsilon_1)b=-(U_{22}-J)\phi_1$ | $b\perp\phi_1$ |
| $d$ | $\phi_1$ on second electron of $\chi_{21}$ | $(h-\varepsilon_2)d=-(U_{11}-J)\phi_2$ | $d\perp\phi_2$ |
| $f$ | $\phi_1$ on first electron of $\chi_{21}$ | $(h-\varepsilon_2)f=-U_{12}\phi_1+K\phi_2$ | $f\perp\phi_2$ |
| $g$ | $\phi_2$ on $\chi_{11}$ | $(h+\varepsilon_2-2\varepsilon_1)g=-U_{12}\phi_1$ | none |

The matrix elements in (3) become

$$\langle F_0|v_{12}|X_{13}\rangle=\tfrac12\big[\langle a|U_{22}|1\rangle-\langle a|U_{12}|2\rangle+\langle d|U_{11}|2\rangle-\langle d|U_{12}|1\rangle\big],$$
$$\langle F_0|v_{13}|X_{23}\rangle=\tfrac12\big[\langle b|U_{11}|1\rangle+\langle a|U_{22}|1\rangle-\langle f|U_{12}|1\rangle-\langle g|U_{12}|1\rangle\big].$$

The equations for $a$ and $b$ share the operator $h-\varepsilon_1$, so $\langle b|U_{11}|1\rangle=\langle a|U_{22}|1\rangle$. Therefore

$$\boxed{\begin{aligned}E_2^{(3)}={}&4\langle a|U_{22}|1\rangle-2\langle a|U_{12}|2\rangle+2\langle d|U_{11}|2\rangle\\&-2\langle d|U_{12}|1\rangle-\langle f|U_{12}|1\rangle-\langle g|U_{12}|1\rangle\end{aligned}} \tag{4}$$

---

## Route 2: count determinants and Pauli-blocked excitations

This route starts afresh from the Rayleigh–Schrödinger sum over determinants.

Let the occupied spin orbitals be $\alpha_1=1s{\uparrow}$, $\beta_1=1s{\downarrow}$, $\alpha_2=2s{\uparrow}$. With $\langle pq\|ij\rangle=\langle pq|v|ij\rangle-\langle pq|v|ji\rangle$, the second-order energy of an isolated pair is

$$e_{ij}=-\sum_{p<q}{}^{'}\frac{\langle pq\|ij\rangle^2}{\varepsilon_p+\varepsilon_q-\varepsilon_i-\varepsilon_j},$$

where the prime drops determinants degenerate with the pair. Sums over $p$ include the continuum.

**Pair energies.** The pair $\alpha_1\beta_1$ is $1s^2\,{}^1S$. The pair $\alpha_1\alpha_2$ is a pure triplet. The determinant $\beta_1\alpha_2$ is an equal mixture of $1s2s\,{}^1S$ and ${}^3S$, and the spin-free interaction has no matrix element between them. So

$$\sum_{i<j}e_{ij}=E_{11}+E_T+\tfrac12(E_S+E_T)=E_{11}+\tfrac12E_S+\tfrac32E_T .$$

**Compare with the atom.** Sort the atom's excited determinants:

1. *Double excitations* $ij\to pq$, with $p,q$ both unoccupied, have the same numerator and denominator in the atom as in $e_{ij}$. They leave no remainder.
2. *Single excitations* $i\to p$ have the amplitude $\langle pj\|ij\rangle+\langle pk\|ik\rangle$. The squares belong to the pairs $ij$ and $ik$. The cross term $-2\langle pj\|ij\rangle\langle pk\|ik\rangle/(\varepsilon_p-\varepsilon_i)$ is a three-electron term.
3. *Blocked excitations* $ij\to pk$, where $k$ is the third occupied orbital, are in $e_{ij}$ but impossible in the atom. They must be removed, which adds $+\langle pk\|ij\rangle^2/(\varepsilon_p+\varepsilon_k-\varepsilon_i-\varepsilon_j)$.

If $p$ in item 3 is itself occupied, the excitation turns one occupied pair into another. Here $\alpha_1\beta_1\to\beta_1\alpha_2$ and its reverse have equal numerators and opposite denominators, so they cancel.

**Spin sums.** For a spatial orbital $p$ define

$$A_p=(p1|11),\quad B_p=(p1|22),\quad C_p=(p2|12),\quad D_p=(p2|11),\quad G_p=(p1|12).$$

| process | three-electron term | range |
|---|---|---|
| $\alpha_1\to p{\uparrow}$ | $-2A_p(B_p-C_p)/(\varepsilon_p-\varepsilon_1)$ | $p\ne1,2$ |
| $\beta_1\to p{\downarrow}$ | $-2A_pB_p/(\varepsilon_p-\varepsilon_1)$ | $p\ne1$ |
| $\alpha_2\to p{\uparrow}$ | $-2D_p(D_p-G_p)/(\varepsilon_p-\varepsilon_2)$ | $p\ne1,2$ |
| $\alpha_1\beta_1\to\alpha_2\,p{\downarrow}$, blocked | $+G_p^2/(\varepsilon_p+\varepsilon_2-2\varepsilon_1)$ | $p\ne1$ |
| $\beta_1\alpha_2\to p{\downarrow}\,\alpha_1$, blocked | $+G_p^2/(\varepsilon_p-\varepsilon_2)$ | $p\ne1,2$ |

The spin-down $2s$ orbital is empty, which is why $p=2$ survives in two rows. In the last row $p=2$ is the degenerate determinant that the prime dropped. Collecting terms, with $G_2=K$,

$$\boxed{\begin{aligned}E_2^{(3)}=\sum_{p\neq1,2}\Big[&-\frac{2A_p(2B_p-C_p)}{\varepsilon_p-\varepsilon_1}-\frac{2D_p(D_p-G_p)-G_p^2}{\varepsilon_p-\varepsilon_2}\\&+\frac{G_p^2}{\varepsilon_p+\varepsilon_2-2\varepsilon_1}\Big]+\frac{-2A_2B_2+\tfrac12K^2}{\Delta}\end{aligned}} \tag{5}$$

Together with the pair energies this is the stated decomposition.

**The two remainders agree.** Expand the functions of route 1 in eigenfunctions of $h$, for example $a_p=-A_p/(\varepsilon_p-\varepsilon_1)$. For $p\neq1,2$, (4) gives the bracket in (5). At $p=2$, $B_2=C_2$ turns $-4A_2B_2+2A_2C_2$ into $-2A_2B_2$, and $g$ supplies $K^2/(2\Delta)$. At $p=1$, $D_1=G_1$ removes the $d$ terms, while those of $f$ and $g$ cancel.

---

## Numbers

All the potentials in (4) are elementary:

$$U_{11}=\frac1r-\Big(1+\frac1r\Big)e^{-2r},\qquad U_{12}=\frac{2\sqrt2}{27}(2+3r)e^{-3r/2},$$
$$U_{22}=\frac1r-\Big(\frac1r+\frac34+\frac r4+\frac{r^2}8\Big)e^{-r}.$$

They give $J_{11}=\tfrac58$, $J=\tfrac{17}{81}$ and $K=\tfrac{16}{729}$. I solved the one-electron equations in the span of 12 radial functions $rL_k(3r/2)e^{-3r/4}$, with $L_k$ the Laguerre polynomials.

For the two-electron coefficients, let $e(t)$ be an eigenvalue of $h_1+h_2+t/r_{12}$. Its Taylor series gives

$$\frac{e(2t)+e(-2t)-e(t)-e(-t)}{6t^2}=E_2+5t^2E_4+\dots$$

I used $t=\tfrac1{50}$ and the 180 functions $x^iy^jz^k e^{-7(r_1+r_2)/10}$ with $i,j\le5$ and $k\le4$, where $x=r_2+r_{12}-r_1$, $y=r_1+r_{12}-r_2$ and $z=r_1+r_2-r_{12}$. The results in these bases are:

| part | coefficient (hartree) | weight | contribution (hartree) |
|---|---|---|---|
| $1s^2\,{}^1S$ | -0.1576 | $1$ | -0.1576 |
| $1s2s\,{}^1S$ | -0.1143 | $\tfrac12$ | -0.0571 |
| $1s2s\,{}^3S$ | -0.0473 | $\tfrac32$ | -0.0709 |
| three-electron | -0.1221 | $1$ | -0.1221 |
| **total** | | | **-0.4078** |

The three-electron part supplies 29.9 % of $E_2$, so the weighted pair sum cannot stand in for the whole coefficient.

---

## What each route assumes

**Both routes** assume the nonrelativistic Hamiltonian with a fixed point nucleus, $H_0$ without electron repulsion, and a reference that $V$ does not mix with other states of the same $H_0$ energy. For $1s^22s$, parity secures the last point.

**Route 1** assumes that the pair equations have solutions. They do: each right-hand side is orthogonal to the degenerate states that $v_{12}$ can reach, and each reference energy is an isolated eigenvalue of $H_0$. It uses Hermiticity of $H_0$ and the orthogonality of $1s$ and $2s$. It needs no complete set of orbitals.

**Route 2** assumes a complete orthonormal set of eigenfunctions of $h$, continuum included, and a reference that is a single determinant. It uses the Slater–Condon rules for determinants. It needs no first-order wavefunction.